# Direction-averaged screening and the GW head in a uniaxial insulator, part 2

In a GW calculation, with Green function $G$ and screened interaction $W$, the Coulomb term is singular at the mesh point $\mathbf q=0$. The contribution of the mesh cell there, the head, is integrated by hand. The crystal is a uniaxial insulator with clamped nuclei and electronic permittivity tensor $\varepsilon$, equal to $p$ in the plane and $a$ along the axis. Frequencies $\omega$ are measured as energies.

The first derivation averaged the inverse permittivity $g=1/(\hat{\mathbf q}\cdot\varepsilon\cdot\hat{\mathbf q})$ over wavevector directions. For $a>p$ and $a<p$ respectively,

$$A=\frac{\arctan\sqrt{a/p-1}}{\sqrt{p(a-p)}},\qquad A=\frac{\operatorname{artanh}\sqrt{1-a/p}}{\sqrt{p(p-a)}}.$$

A sphere of radius $Q$ replaced the mesh cell; its bare energy is $v_0=e^2Q/(2\pi^2\varepsilon_0)$. At the band energy $E_n$ the heads are $-v_0(1+A)/2$ for occupied and $-v_0(1-A)/2$ for empty states, so the gap part is $v_0A$. In a cell with boundary at distance $R(\hat{\mathbf q})$, each direction has weight $R(\hat{\mathbf q})$.

At finite frequency,

$$g(\omega)-1=\int_0^\infty d\lambda\,B(\lambda)\frac{2\lambda}{\omega^2-(\lambda-i0)^2},$$

and in units of the bare interaction the correlation part of an occupied level is $\Sigma_c^{\rm occ}=\int B\,d\lambda/(E-E_n+\lambda)$.

The full leading mesh correction is $C=\Delta(s)+s\tau$. Here $\tau$ is the mesh-cell volume, and $\Delta(s)$ is the integral minus the mesh sum without $\mathbf q=0$, for $f=1/(\mathbf q\cdot\varepsilon\cdot\mathbf q)$ multiplied by $e^{-s\,\mathbf q\cdot\varepsilon\cdot\mathbf q}$.

The example, roughly rutile TiO$_2$, has $p=6.8$, $a=8.4$, a crystal cell of $0.46\times0.46\times0.30$ nm and a $4\times4\times6$ mesh. Then $A=0.1369$, $Q=2.134$ nm$^{-1}$, $v_0=1.956$ eV and $v_0A=0.268$ eV; $C$ corresponds to $0.305$ eV. The formula for $A$ was also checked by matrix inversion on a columnar test medium.

The second derivation seeks the same results from the potential $\phi$ of a fixed charge $e$ at the origin. With $\nu=z/r$ the cosine of the angle between the position $\mathbf r$ and the axis,

$$\phi=\frac{e}{4\pi\varepsilon_0r}\,\frac1{\sqrt{pa-p(a-p)\nu^2}}.$$

**The average in real space.** The mean of the reduction factor over directions of $\mathbf r$ is

$$A'=\int_0^1\frac{d\nu}{\sqrt{pa-p(a-p)\nu^2}}.$$

Put $\nu=\sqrt{a/(a-p)}\,\sin t$. The expression under the root becomes $pa-pa\sin^2t=pa\cos^2t$, and $d\nu=\sqrt{a/(a-p)}\cos t\,dt$. The cosines cancel and leave

$$A'=\frac{\sqrt{a/(a-p)}}{\sqrt{pa}}\,T=\frac{T}{\sqrt{p(a-p)}},\qquad \sin T=\sqrt{\frac{a-p}a}.$$

From $\cos^2T=1-\sin^2T=p/a$ follows $\tan T=\sqrt{(a-p)/p}$. So $T=\arctan\sqrt{a/p-1}$ and $A'=A$.

The agreement has a reason. The potential is the Fourier integral

$$\phi(\mathbf r)=\int\frac{d^3q}{(2\pi)^3}\,\frac{e}{\varepsilon_0q^2}\,\frac{e^{i\mathbf q\cdot\mathbf r}}{\hat{\mathbf q}\cdot\varepsilon\cdot\hat{\mathbf q}}.$$

Averaging over the directions of $\mathbf r$ turns $e^{i\mathbf q\cdot\mathbf r}$ into $\sin(qr)/(qr)$, which no longer depends on the direction of $\mathbf q$. The angular integral over $\hat{\mathbf q}$ then acts on the inverse permittivity alone and gives $4\pi$ times its mean. What remains is

$$\frac{e\langle g\rangle}{2\pi^2\varepsilon_0}\int_0^\infty dq\,\frac{\sin qr}{qr}=\frac{e\langle g\rangle}{2\pi^2\varepsilon_0r}\,\frac\pi2=\frac{e\langle g\rangle}{4\pi\varepsilon_0r},$$

where $\langle g\rangle$ is the average over wavevector directions. The two averages are equal for any positive permittivity tensor. In real space, $A$ is the factor by which the medium reduces the potential of a charge, averaged over a sphere around it.

**The charge that belongs to the head.** Keep the coupling of the electron to polarization waves with $q<Q$. An electron at position $\mathbf r_0$ acts on each such wave through $e^{i\mathbf q\cdot\mathbf r_0}$ with unit strength. To the medium it therefore looks like a cloud centred at $\mathbf r_0$, with Fourier amplitude one for $q<Q$ and zero beyond. Its number density at distance $r$ from the centre is

$$n(r)=\int_0^Q\frac{4\pi q^2dq}{8\pi^3}\,\frac{\sin qr}{qr}=\frac{\sin Qr-Qr\cos Qr}{2\pi^2r^3}.$$

In the mutual energy of the cloud with itself, the density enters through its autocorrelation function. That function has the squared amplitudes, which are again one or zero, so it is $n(r)$ itself. In vacuum the mutual energy is

$$\int_0^\infty4\pi r^2dr\,\frac{e^2}{4\pi\varepsilon_0r}\,n(r)=\frac{e^2}{2\pi^2\varepsilon_0}\int_0^\infty dr\,\frac{\sin Qr-Qr\cos Qr}{r^2}.$$

With $u=Qr$ the right side is $v_0\int_0^\infty du\,(\sin u-u\cos u)/u^2$. The integrand is the derivative of $-\sin u/u$, which runs from $-1$ at $u=0$ to $0$ at infinity. The integral is one, and the mutual energy is $v_0$. Since $n(r)$ is spherical, only the direction average of the interaction matters in the medium, and the mutual energy becomes $v_0A$.

**The polarization energy.** Describe the medium as a set of harmonic modes with coordinates $X_j$, momenta $P_j$ and frequencies $\omega_j$, each coupled linearly to the charge. For a charge held at a fixed place,

$$H=\sum_j\left[\frac{P_j^2}2+\frac{\omega_j^2}2X_j^2+c_jX_j\right]=\sum_j\left[\frac{P_j^2}2+\frac{\omega_j^2}2\left(X_j+\frac{c_j}{\omega_j^2}\right)^2-\frac{c_j^2}{2\omega_j^2}\right].$$

The modes are displaced and their zero-point energies stay as they were. The energy changes by $-\sum_jc_j^2/(2\omega_j^2)$. The coupling term, evaluated at the displaced positions, is $-\sum_jc_j^2/\omega_j^2$, and half of it is paid back as elastic energy. The coupling term is the mutual energy of the cloud with the polarization it induces, $v_0A-v_0$. Therefore

$$U=-\frac{v_0}2(1-A).$$

This does not depend on where the charge sits. If the kinetic energy within the band is neglected, position is conserved, and every superposition of positions, a Bloch state included, is shifted by the same $U$.

Adding an electron to an empty state costs $U$ more than without polarization, so the empty level moves by $U=-v_0(1-A)/2$, as before. Removing an electron leaves a hole. Its coupling constants $c_j$ have the opposite sign, but they enter squared, so the energy after removal is again lowered by $v_0(1-A)/2$. An occupied level is minus the removal energy, and it moves up by that amount. To this comes the exchange energy. The exchange energy of a determinant is $-\frac12\sum_{ij}$ of squared overlaps times the bare interaction; taking one electron out changes two equal sets of terms, so the level contains $-\sum_j$ of these products. States of the same band within the sphere contribute $-v_0$. Altogether

$$-v_0+\frac{v_0}2(1-A)=-\frac{v_0}2(1+A),$$

and the gap part is again $v_0A$.

**What each derivation assumes.** Both take linear response, unit overlap within the band, a permittivity independent of $q$ up to $Q$, and a sphere in place of the mesh cell. Both treat exchange at the level of a determinant.

They differ in how they treat the electron. The first keeps one power of the screened interaction and evaluates the self-energy at $E=E_n$. It permits any spectrum of excitations, and it can be extended to other energies and, with the weight $R(\hat{\mathbf q})$, to other cell shapes. The second has no expansion in the coupling: completing the square is exact for a fixed charge and harmonic modes. In return it demands that the charge does not recoil. The results coincide because the energy of a fixed charge is quadratic in the coupling, and the GW term at the band energy supplies that quadratic term.

The angular steps also differ in reach. The wavevector average works with any function of direction. The real-space route needs a spherical cloud; for a box-shaped cell the density $n$ is not spherical, and the mean potential no longer suffices.

**Away from the band energy.** If an occupied level is evaluated at $E=E_n+\delta$, its correlation term is $\int B\,d\lambda/(\lambda+\delta)$ for each direction, where $B(\lambda)$ is the weight of excitations of energy $\lambda$ in the inverse permittivity. For $\delta>0$ it can be found on the imaginary frequency axis. Partial fractions give

$$\frac1\pi\int_0^\infty d\omega\,\frac{2\lambda\,\delta}{(\omega^2+\lambda^2)(\omega^2+\delta^2)}=\frac{2\lambda\delta}{\pi(\lambda^2-\delta^2)}\,\frac\pi2\left(\frac1\delta-\frac1\lambda\right)=\frac1{\lambda+\delta}.$$

Since $1-g(i\omega)=\int B\,2\lambda\,d\lambda/(\omega^2+\lambda^2)$, the direction average is

$$\frac{\Sigma_c^{\rm occ}}{v_0}=\frac1\pi\int_0^\infty d\omega\,\frac{\delta\,[1-A(i\omega)]}{\omega^2+\delta^2}.$$

Here $A(i\omega)$ is the arctangent formula with the permittivities at imaginary frequency, which are real; if their order reverses, the artanh form replaces it.

For numbers, give each axis one oscillator, $\varepsilon_i(i\omega)=1+E_{\rm pl}^2/(E_i^2+\omega^2)$. The plasma energy of 32 valence electrons per cell is $E_{\rm pl}=26.4$ eV. The static values then fix $E_i=E_{\rm pl}/\sqrt{\varepsilon_i-1}$, which is $10.95$ eV in the plane and $9.69$ eV along the axis. The axial energy is the lower one, so in this model the axial permittivity stays the larger at every imaginary frequency. For $\delta=1$ eV the imaginary-axis integral gives $0.416825$, and a sum over the real excitation energies, two for each direction, gives the same. At $\delta=0$ the value is $0.431539$, equal to $(1-A)/2$.

Suppose GW moves each band edge outward by 0.75 eV. The valence head, evaluated at the shifted energy with $G$ and $W$ unchanged, rises by $0.023$ eV. The conduction head falls by the same amount, since its denominators are the mirror image. The gap part drops by $0.046$ eV, or 17 % of $v_0A$. This is a low estimate, because one oscillator per axis puts nearly all the loss near 28 eV. With a fifth of the oscillator strength placed at 5.5 eV on both axes, and the static permittivities and the plasma energy kept, the drop is $0.065$ eV, or 24 %; it runs from $0.057$ to $0.074$ eV as that energy goes from 6.0 to 5.2 eV. If the same shift is also put into $G$, the difference $E-E_n$ returns to zero and so does this change, with $W$ held fixed.

**Other neglected effects.** The permittivity falls with $q$. The interpolation $1/[\varepsilon(q)-1]=1/(\varepsilon-1)+q^2/\kappa^2$, with the Thomas–Fermi wavenumber $\kappa=24.3$ nm$^{-1}$ of the valence density, raises the gap part by $0.004$ eV.

The overlap with the same band also falls. In a two-band model with gap $E_g$ and momentum matrix element $P$, first-order mixing puts a weight $(\hbar qP/mE_g)^2$ into the other band. The hole mass $m_h$ fixes $P$: the curvature of the valence band requires $2P^2/(mE_g)=1+m/m_h$. The lost weight is then $\hbar^2q^2(1+m/m_h)/(2mE_g)$. For $E_g=3$ eV and $m_h=m$, its mean over the sphere, where $q^2$ averages to $Q^2/3$ with the weight $1/q^2$ of the interaction, is 3.9 % if $P$ is the same in every direction. First-order mixing overstates the loss somewhat: diagonalizing the same two-band model gives 3.2 %. This share of the head passes to terms between bands. The model assumes a dipole-allowed gap. The direct gap of rutile at $\Gamma$ is dipole-forbidden, so its band edges mix with more distant bands and these figures give only an order of magnitude; with $E_g=4.5$ eV the diagonalized model gives 2.3 %.

The largest of the omissions estimated here concerns the clamped nuclei. Lattice vibrations screen as well, but they are slow, so recoil cannot be dropped. Let one polar phonon of energy $E_L$ carry the difference between the electronic response and a static permittivity $\varepsilon_s$. Its weight is $B=E_L(A-1/\varepsilon_s)/2$ after averaging, and the excitation energy in the denominator grows by the kinetic energy. Each band edge then moves into the gap by

$$\frac{e^2}{2\pi^2\varepsilon_0}\,\frac{A-1/\varepsilon_s}2\int_0^Qdq\,\frac{E_L}{E_L+\hbar^2q^2/2m}.$$

With $E_L=0.10$ eV, $\varepsilon_s=100$ and the free-electron mass, this is $0.087$ eV per edge, or $0.174$ eV for the gap: 65 % of $v_0A$. Extending the integral to all $q$ gives $0.148$ eV per edge. That equals $1.48\,E_L$, where 1.48 is the dimensionless coupling constant of this model. Only the lowest order in the coupling is kept. At 300 K the phonon occupation is $0.02$, so thermal phonons change little in this estimate.

**The real case.** Rutile TiO$_2$ has a gap of roughly 3 eV and electronic permittivities near those used here, with the axial one larger. Its static permittivity is of order 100, strongly anisotropic and dependent on temperature. The single value taken above is crude, but it enters as $1/\varepsilon_s=0.01$ beside $A=0.137$, so its exact size matters little. The masses are round numbers, and with them the lattice shift is uncertain. A capacitor also breaks the assumption of an infinite crystal. In a film of thickness $t$ between ideal metal electrodes, image charges add to the screening. Take a charge at mid-film, with the crystal axis along the film normal and the nuclei clamped. Its images lie on the axis at distances $t,2t,3t,\dots$ on both sides, with alternating signs, and their potential is reduced by $p$. Since $1-\frac12+\frac13-\dots=\ln2$, the gap shrinks by $e^2\ln2/(2\pi\varepsilon_0pt)$. For $t=10$ nm this is $0.029$ eV, or 11 % of the head on this mesh; nearer to an electrode the effect is larger, and averaged over the lowest standing wave across the film it is $0.039$ eV. The energies given here come from a model with rough parameters, not from a GW calculation of rutile.

For this anisotropy and mesh, the choice between the arctangent and the inverse mean permittivity changes the gap part by 0.4 %. The sphere head falls short of the full leading mesh correction by 12 %, and evaluation away from the band energy changes the gap part by 17 % in the one-oscillator model, and by more if part of the oscillator strength lies at low energy. The arctangent is the exact average over a sphere, but for strong anisotropy the sphere itself fails. On a mesh with equal spacings the sphere head is 1.9 times the full correction at $a/p=10$, where the inverse mean permittivity would come closer, and 2.6 times at $a/p=0.1$. In such cases the full constant $C$ is the correct leading term as the mesh is refined, but on a coarse mesh it is not enough either. For $p=3$, $a=30$, a spacing of $3.41$ nm$^{-1}$ and $f$ multiplied by $e^{-sq^2}$, the correction needed is $0.184$ eV for $s=0.025$ nm$^2$ and $0.223$ eV for $s=0.1$ nm$^2$, against $0.144$ eV from $C$ and $0.270$ eV from the sphere. The mesh must be refined until the corrected value stops moving.

## Values computed for the example and the checks

```
in-plane, axial permittivity: 6.8, 8.4
cell edges a, c: 0.46, 0.30 nm
cell volume: 0.06348 nm^3
sqrt(a/p - 1): 0.48507
arctangent: 0.45163 rad
sqrt(p(a - p)): 3.29848
average inverse A: 0.136921;  1/A: 7.3035
mean permittivity: 7.3333; its inverse: 0.136364
three-axis average of inverse: 0.137722
error of inverse of mean: -0.41 %
error of three-axis average: +0.58 %
error of in-plane direction only: +7.40 %
error of axial direction only: -13.05 %
columnar test medium p, a: 5.4692, 6.0000
columnar average, matrix: 0.177249; formula: 0.177249
mesh 4x4x6 spacings: 3.4148, 3.4907 1/nm
sphere radius Q: 2.1339 1/nm
e^2/(2 pi^2 eps0): 0.91671 eV nm
bare head v0: 1.9562 eV
occupied head: -1.1120 eV
empty head: -0.8442 eV
head part of gap v0*A: 0.2678 eV = 267.8 meV
mesh 4x4x6 gap part, sphere / true cell / full constant: 0.2678 / 0.2634 / 0.3049 eV
mesh 8x8x12 gap part, sphere / true cell / full constant: 0.1339 / 0.1317 / 0.1524 eV
mesh 4x4x4 gap part, sphere / true cell / full constant: 0.3066 / 0.2927 / 0.3153 eV
error ratio on mesh halving, sphere head: 1.944
error ratio on mesh halving, full constant: 8.001
valence electrons per cell: 32
plasma energy: 26.36 eV
oscillator energies in-plane, axial: 10.95, 9.69 eV
correlation/v0 at band energy: 0.431539
correlation/v0 at +1 eV, poles: 0.416825; imaginary axis: 0.416825
assumed outward shift of each edge: 0.75 eV
off-band-energy change, valence head: +0.0230 eV
Thomas-Fermi wavenumber: 24.34 1/nm
permittivity dispersion, change of gap part: +0.0037 eV
assumed gap: 3.0 eV; hole mass: 1.0 m_e
mean overlap loss in sphere: 3.86 %
assumed phonon energy: 0.10 eV; static permittivity: 100
Froehlich coupling (mass 1 m_e): 1.480
lattice shift inside sphere, per band edge: 0.0868 eV
lattice shift, all q, per band edge: 0.1480 eV
phonon occupation at 300 K: 0.0213
```
